# Why Saha Balance Fails for Negative Ions in Chlorine Etch Plasmas: a program that tests the result

```python
# Result under test: a Saha balance e + Cl <-> Cl- at the electron temperature
# gives alpha = n(Cl-)/n_e near 1e-9 for T = 3 eV and n_Cl = 1e20 m^-3, whereas
# the kinetic balance of a chlorine etch plasma gives alpha of order one.
# Symbols: T electron temperature (eV), A electron affinity of Cl (eV),
# lambda thermal wavelength, g statistical weights, k_att dissociative attachment
# to Cl2, k_det electron detachment, k_rec mutual neutralization,
# k_rad radiative attachment to Cl. Rate inputs are rough typical values.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

h, m, q, c, kB = const.h, const.m_e, const.e, const.c, const.k
T = 3.0
A = 3.6
g_ion, g_atom = 1, 6
n_cl, n_cl2, n_e = 1e20, 1e20, 1e17
T_gas_K = 500.0
T_gas = kB * T_gas_K / q
k_att, k_det, k_rec = 2e-16, 2e-14, 5e-14
sigma_pd = 3e-21        # rough photodetachment cross section, m^2
splitting = 0.11        # rough fine-structure splitting of Cl, eV
bond_cl2 = 2.5          # rough bond energy of Cl2, eV
k_collision = 1e-15     # rough Cl- + Cl collision rate coefficient, m^3/s
gap = 0.1               # plasma height, m


def wavelength(temp):
    return h / np.sqrt(2 * np.pi * m * q * temp)


def saha_alpha(density, temp):
    return density * g_ion / (2 * g_atom) * wavelength(temp)**3 * np.exp(A / temp)


def speed(energy):
    return np.sqrt(2 * q * energy / m)


def maxwell(energy, temp):
    return 2 / np.sqrt(np.pi) * temp**-1.5 * np.sqrt(energy) * np.exp(-energy / temp)


alpha_saha = saha_alpha(n_cl, T)

# Saha from explicit state counting: one electron, many atoms, periodic box
box = 1e-6
n_max = int(10 * box / wavelength(T))
modes = np.arange(-n_max, n_max + 1)
mode_energy = (h * modes / box)**2 / (2 * m * q)
free_weight = 2 * np.sum(np.exp(-mode_energy / T))**3
atoms_in_box = n_cl * box**3
bound_weight = atoms_in_box * g_ion / g_atom * np.exp(A / T)
alpha_count = bound_weight / free_weight
assert abs(alpha_count / alpha_saha - 1) < 1e-8
assert 1e-9 < alpha_saha < 3e-9


# Three-body attachment from microscopic reversibility, by direct quadrature
def state_density(energy):
    return 4 * np.pi * (2 * m)**1.5 * q**1.5 * np.sqrt(energy) / h**3


def three_body_ratio(power):
    def differential(energy):       # cross section per eV of one outgoing electron
        return 1e-20 / energy**power

    def detach_integrand(energy):
        total = differential(energy) * (energy - A)
        return maxwell(energy, T) * speed(energy) * total

    detach = quad(detach_integrand, A, A + 60 * T, epsabs=0, epsrel=1e-10)[0]
    x, w = np.polynomial.legendre.leggauss(160)
    top = np.sqrt(45 * T)
    root = 0.5 * top * (x + 1)
    energy = root**2
    weight = 0.5 * top * w * 2 * root
    e1, e2 = energy[:, None], energy[None, :]
    incoming = e1 + e2 + A
    reverse = (g_ion / g_atom * state_density(incoming) * speed(incoming)
               * differential(incoming) / (state_density(e1) * state_density(e2)))
    attach = np.sum(weight[:, None] * weight[None, :]
                    * maxwell(e1, T) * maxwell(e2, T) * reverse)
    return attach / detach


ratio_a, ratio_b = three_body_ratio(1), three_body_ratio(2)
assert abs(ratio_a * n_cl / alpha_saha - 1) < 1e-6
assert abs(ratio_b * n_cl / alpha_saha - 1) < 1e-6
k_three = k_det * ratio_a


# Radiative attachment through the Milne relation
def radiative_coefficient(temp, stimulated=False):
    def integrand(energy):
        photon = energy + A
        sigma = (sigma_pd * g_ion / g_atom * photon**2 * q
                 / (2 * m * c**2 * energy))
        boost = 1 / (1 - np.exp(-photon / temp)) if stimulated else 1.0
        return maxwell(energy, temp) * speed(energy) * sigma * boost
    return quad(integrand, 0, 60 * temp, epsabs=0, epsrel=1e-10)[0]


def planck_detachment(temp):
    def integrand(photon):
        frequency = photon * q / h
        photon_density = 8 * np.pi * frequency**2 / c**3 / np.expm1(photon / temp)
        return sigma_pd * c * photon_density * q / h
    return quad(integrand, A, A + 60 * temp, epsabs=0, epsrel=1e-10)[0]


radiation_alpha = n_cl * radiative_coefficient(T, True) / planck_detachment(T)
assert abs(radiation_alpha / alpha_saha - 1) < 1e-7
k_rad = radiative_coefficient(T)


# Kinetic balance: closed formula against time integration of the density
def kinetic_alpha(cl2, electrons, att=k_att, det=k_det, rec=k_rec, rad=k_rad):
    source = att * cl2 + rad * n_cl + det * electrons * alpha_saha
    a = rec * electrons
    b = (rec + det) * electrons
    return 2 * source / (b + np.sqrt(b * b + 4 * a * source))


def integrated_alpha(att, rec, rad):
    def rate(time, y):
        n_minus = y[0]
        n_plus = n_e + n_minus
        gain = att * n_cl2 * n_e + rad * n_cl * n_e + k_three * n_cl * n_e**2
        loss = k_det * n_e * n_minus + rec * n_plus * n_minus
        return [gain - loss]
    run = solve_ivp(rate, (0, 50 / (k_det * n_e)), [0.0], method="LSODA",
                    rtol=1e-9, atol=1e-2)
    assert run.success
    return run.y[0, -1] / n_e


alpha_kin = kinetic_alpha(n_cl2, n_e)
alpha_time = integrated_alpha(k_att, k_rec, k_rad)
alpha_pair_only = integrated_alpha(0, 0, 0)
alpha_with_rec = integrated_alpha(0, k_rec, 0)
alpha_atomic = kinetic_alpha(0, n_e)
assert abs(alpha_time / alpha_kin - 1) < 1e-5
assert abs(alpha_pair_only / alpha_saha - 1) < 1e-5
assert abs(alpha_with_rec / (alpha_saha * k_det / (k_det + k_rec)) - 1) < 1e-5
assert abs(integrated_alpha(0, k_rec, k_rad) / alpha_atomic - 1) < 1e-5

scan = [(cl2, ne, kinetic_alpha(cl2, ne))
        for ne in (1e16, 1e17) for cl2 in (1e18, 1e19, 1e20)]
assert min(row[2] for row in scan) > 1e6 * alpha_saha
assert alpha_atomic > 1e3 * alpha_saha

# Neither the electron nor the gas temperature makes Saha give the kinetic alpha
alpha_gas = saha_alpha(n_cl, T_gas)
T_fit = brentq(lambda t: np.log(saha_alpha(n_cl, t) / alpha_kin), T_gas, T)
assert alpha_gas > 1e6 * alpha_kin
assert 2 * T_gas < T_fit < T / 2

# Sizes of source and loss terms and of neglected effects
f_att = k_att * n_cl2
f_rad = k_rad * n_cl
f_three = k_three * n_cl * n_e
f_det = k_det * n_e
f_rec = k_rec * n_e * (1 + alpha_kin)
alpha_low = kinetic_alpha(n_cl2, n_e, k_att / 3, 3 * k_det, 3 * k_rec)
alpha_high = kinetic_alpha(n_cl2, n_e, 3 * k_att, k_det / 3, k_rec / 3)
weight_hot = 4 + 2 * np.exp(-splitting / T)
weight_cold = 4 + 2 * np.exp(-splitting / T_gas)
f_assoc = k_collision * n_cl * np.exp(-(A - bond_cl2) / T_gas)
mass_cl = 35.45 * const.atomic_mass
flux_ratio = np.sqrt(2 * mass_cl / (2 * np.pi * m)) / (1 + alpha_kin)
wall_drop = T * np.log(flux_ratio)
ion_speed = np.sqrt(8 * kB * T_gas_K / (np.pi * mass_cl))
f_wall_free = ion_speed / 4 * 2 / gap
log_f_wall = np.log10(f_wall_free) - wall_drop / T_gas / np.log(10)
assert f_att > 1e3 * f_rad > 1e3 * f_three
assert f_assoc < 1e-6 * (f_det + f_rec)
assert log_f_wall < -20
assert alpha_low > 1e7 * alpha_saha
pressure = (n_cl + n_cl2) * kB * T_gas_K / (const.torr * 1e-3)

print(f"electron temperature: {T:.1f} eV")
print(f"electron affinity of Cl (rough input): {A:.1f} eV")
print(f"gas temperature: {T_gas_K:.0f} K")
print(f"gas temperature in energy units: {T_gas:.4f} eV")
print(f"Cl density: {n_cl:.1e} m^-3")
print(f"Cl2 density: {n_cl2:.1e} m^-3")
print(f"electron density: {n_e:.1e} m^-3")
print(f"neutral pressure: {pressure:.1f} mTorr")
print(f"k_att (rough input): {k_att:.1e} m^3/s")
print(f"k_det (rough input): {k_det:.1e} m^3/s")
print(f"k_rec (rough input): {k_rec:.1e} m^3/s")
print(f"photodetachment cross section (rough input): {sigma_pd:.1e} m^2")
print(f"thermal wavelength: {wavelength(T)*1e9:.4f} nm")
print(f"n_Cl lambda^3: {n_cl*wavelength(T)**3:.3e} (no unit)")
print(f"exp(A/T): {np.exp(A/T):.3f} (no unit)")
print(f"Saha alpha at electron temperature: {alpha_saha:.3e} (no unit)")
print(f"alpha from box-state count: {alpha_count:.3e} (no unit)")
print(f"Saha Cl- density: {alpha_saha*n_e:.2e} m^-3")
print(f"alpha from three-body quadrature: {ratio_a*n_cl:.3e} (no unit)")
print(f"alpha from Planck-field balance: {radiation_alpha:.3e} (no unit)")
print(f"kinetic alpha, formula: {alpha_kin:.3f} (no unit)")
print(f"kinetic alpha, time integration: {alpha_time:.3f} (no unit)")
print(f"kinetic Cl- density: {alpha_kin*n_e:.2e} m^-3")
print(f"kinetic/Saha ratio: {alpha_kin/alpha_saha:.2e} (no unit)")
print(f"alpha, detachment and inverse only: {alpha_pair_only:.3e} (no unit)")
print(f"alpha, neutralization added: {alpha_with_rec:.3e} (no unit)")
print(f"alpha without Cl2, radiative included: {alpha_atomic:.2e} (no unit)")
print(f"k_rad: {k_rad:.2e} m^3/s")
print(f"dissociative attachment per electron: {f_att:.2e} s^-1")
print(f"radiative attachment per electron: {f_rad:.2e} s^-1")
print(f"three-body attachment per electron (electron as third body): {f_three:.2e} s^-1")
print(f"electron detachment per Cl-: {f_det:.2e} s^-1")
print(f"mutual neutralization per Cl-: {f_rec:.2e} s^-1")
for cl2, ne, value in scan:
    print(f"scan n_Cl2={cl2:.0e} m^-3, n_e={ne:.0e} m^-3: alpha={value:.3g}")
print(f"log10 Saha alpha at gas temperature: {np.log10(alpha_gas):.1f} (no unit)")
print(f"fitted Saha temperature: {T_fit:.3f} eV")
print(f"alpha, k_att, k_det and k_rec threefold unfavourable: {alpha_low:.3f} (no unit)")
print(f"alpha, k_att, k_det and k_rec threefold favourable: {alpha_high:.2f} (no unit)")
print(f"Cl splitting (rough input): {splitting:.2f} eV")
print(f"Cl weight at electron temperature: {weight_hot:.2f} (no unit)")
print(f"Cl weight at gas temperature: {weight_cold:.2f} (no unit)")
print(f"Cl2 bond energy (rough input): {bond_cl2:.1f} eV")
print(f"Cl- + Cl collision coefficient (rough): {k_collision:.1e} m^3/s")
print(f"associative detachment per Cl- (rough Arrhenius estimate): {f_assoc:.1e} s^-1")
print(f"plasma height: {gap*100:.0f} cm")
print(f"floating wall drop (low estimate, core ion density): {wall_drop:.1f} V")
print(f"wall loss per Cl- without barrier (free-flight estimate): {f_wall_free:.1e} s^-1")
print(f"log10 of wall loss in s^-1 with barrier (high estimate): {log_f_wall:.0f}")
print("every check passed")
```

Running it gives:

```
electron temperature: 3.0 eV
electron affinity of Cl (rough input): 3.6 eV
gas temperature: 500 K
gas temperature in energy units: 0.0431 eV
Cl density: 1.0e+20 m^-3
Cl2 density: 1.0e+20 m^-3
electron density: 1.0e+17 m^-3
neutral pressure: 10.4 mTorr
k_att (rough input): 2.0e-16 m^3/s
k_det (rough input): 2.0e-14 m^3/s
k_rec (rough input): 5.0e-14 m^3/s
photodetachment cross section (rough input): 3.0e-21 m^2
thermal wavelength: 0.3995 nm
n_Cl lambda^3: 6.376e-09 (no unit)
exp(A/T): 3.320 (no unit)
Saha alpha at electron temperature: 1.764e-09 (no unit)
alpha from box-state count: 1.764e-09 (no unit)
Saha Cl- density: 1.76e+08 m^-3
alpha from three-body quadrature: 1.764e-09 (no unit)
alpha from Planck-field balance: 1.764e-09 (no unit)
kinetic alpha, formula: 1.419 (no unit)
kinetic alpha, time integration: 1.419 (no unit)
kinetic Cl- density: 1.42e+17 m^-3
kinetic/Saha ratio: 8.04e+08 (no unit)
alpha, detachment and inverse only: 1.764e-09 (no unit)
alpha, neutralization added: 5.040e-10 (no unit)
alpha without Cl2, radiative included: 1.42e-04 (no unit)
k_rad: 9.94e-21 m^3/s
dissociative attachment per electron: 2.00e+04 s^-1
radiative attachment per electron: 9.94e-01 s^-1
three-body attachment per electron (electron as third body): 3.53e-06 s^-1
electron detachment per Cl-: 2.00e+03 s^-1
mutual neutralization per Cl-: 1.21e+04 s^-1
scan n_Cl2=1e+18 m^-3, n_e=1e+16 m^-3: alpha=0.244
scan n_Cl2=1e+19 m^-3, n_e=1e+16 m^-3: alpha=1.42
scan n_Cl2=1e+20 m^-3, n_e=1e+16 m^-3: alpha=5.66
scan n_Cl2=1e+18 m^-3, n_e=1e+17 m^-3: alpha=0.0281
scan n_Cl2=1e+19 m^-3, n_e=1e+17 m^-3: alpha=0.244
scan n_Cl2=1e+20 m^-3, n_e=1e+17 m^-3: alpha=1.42
log10 Saha alpha at gas temperature: 29.8 (no unit)
fitted Saha temperature: 0.204 eV
alpha, k_att, k_det and k_rec threefold unfavourable: 0.267 (no unit)
alpha, k_att, k_det and k_rec threefold favourable: 5.34 (no unit)
Cl splitting (rough input): 0.11 eV
Cl weight at electron temperature: 5.93 (no unit)
Cl weight at gas temperature: 4.16 (no unit)
Cl2 bond energy (rough input): 2.5 eV
Cl- + Cl collision coefficient (rough): 1.0e-15 m^3/s
associative detachment per Cl- (rough Arrhenius estimate): 8.2e-07 s^-1
plasma height: 10 cm
floating wall drop (low estimate, core ion density): 12.2 V
wall loss per Cl- without barrier (free-flight estimate): 2.7e+03 s^-1
log10 of wall loss in s^-1 with barrier (high estimate): -120
every check passed
```
